# Width-normalised contact resistance from a Kelvin-probe profile of a transistor: test program

```python
# Result under test: r_S = dV_S * W / I, the width-normalised source resistance
# of a thin-film transistor, with dV_S the source step in a Kelvin profile,
# W the channel width and I the total current.
# Model: n-channel film, grounded source, gradual channel,
# I/W = mu*C*(V_ov - V)*dV/dx, with C the gate capacitance per area.
# Units inside: V, A, ohm, cm; the scan coordinate is in micrometres.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.ndimage import gaussian_filter1d
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

# Given data
drop, current, width = 0.3, 2e-6, 0.1
# Rough typical parameters of an organic transistor on silicon dioxide
length, mobility, overdrive = 20e-4, 0.1, 40.0
oxide, eps_r, r_drain, temperature = 300e-7, 3.9, 5e3, 300.0
cap = eps_r * const.epsilon_0 / 100 / oxide
fwhm, offset = 0.2, 0.4          # probe resolution (um), film-metal offset (V)

R_source = drop / current
r_source = R_source * width

# Drain voltage from the closed channel profile
square_end = (overdrive - drop)**2 - 2*current*length/(width*mobility*cap)
v_channel_end = overdrive - np.sqrt(square_end)
v_drain = v_channel_end + r_drain * current / width


def channel(j, r_s):
    """Integrate the channel equation for current per width j."""
    return solve_ivp(lambda x, v: j / (mobility*cap*(overdrive - v)),
                     (0, length), [r_s*j], rtol=1e-9, atol=1e-11,
                     dense_output=True)


def device(r_s):
    """Current per width and potential of the biased device."""
    def mismatch(j):
        return channel(j, r_s).y[0, -1] + r_drain*j - v_drain
    j = brentq(mismatch, 1e-9, 0.999*v_drain/r_s, xtol=1e-16, rtol=1e-11)
    return j, channel(j, r_s).sol


# Scan grid: contact edges lie midway between neighbouring points
h = 0.02
L_um = length * 1e4
x = (np.arange(int(round(-150/h)), int(round(170/h))) + 0.5) * h
in_film = (x > 0) & (x < L_um)


def true_potential(sol):
    v = np.where(x > L_um, v_drain, 0.0)
    v[in_film] = sol(x[in_film]*1e-4)[0]
    return v


def blur(v, full_width):
    return gaussian_filter1d(v, full_width/np.sqrt(8*np.log(2))/h,
                             mode='nearest')


def metal_level(v):
    return v[(x > -3) & (x < -1)].mean()


def extract_step(v, degree=2):
    """Extrapolate the inner channel to the source edge."""
    use = (x > 2) & (x < L_um - 2)
    return np.polyval(np.polyfit(x[use], v[use], degree), 0) - metal_level(v)


# Recover three different contact resistances from synthetic scans
unbiased = blur(np.where(in_film, offset, 0.0), fwhm)
recovered = {}
for r_true in (5e3, r_source, 40e3):
    j, sol = device(r_true)
    v_true = true_potential(sol)
    biased = blur(v_true + np.where(in_film, offset, 0.0), fwhm)
    difference = biased - unbiased
    recovered[r_true] = extract_step(difference) / j
    assert abs(recovered[r_true]/r_true - 1) < 3e-3
    if r_true == r_source:
        j_main, v_main, raw, clean = j, v_true, biased, difference
assert abs(j_main*width/current - 1) < 1e-6   # closed profile agrees with ODE

step_parabola = extract_step(clean)
step_line = extract_step(clean, 1)
step_raw = extract_step(raw)
step_edge = np.interp(0.0, x, clean) - metal_level(clean)
step_inside = np.interp(1.0, x, clean) - metal_level(clean)
field = np.interp(0.5, x, np.gradient(clean, h))
assert step_line < step_parabola              # convex profile
assert abs(step_raw - step_parabola - offset) < 1e-3
assert abs(step_edge/drop - 0.5) < 0.03
assert step_inside > drop + 0.03

# Long-range coupling: 5 % of the signal is averaged over a broad region
stray = 0.05
coupled = (1-stray)*clean + stray*blur(v_main, 70.0)
step_coupled = extract_step(coupled)
span = coupled[(x > L_um+1) & (x < L_um+3)].mean() - metal_level(coupled)
step_rescaled = step_coupled * v_drain / span
assert 0.94 < step_coupled/drop < 0.97
assert abs(step_rescaled - drop) < 0.5*abs(step_coupled - drop)

# Two-dimensional resistor network with contact elements along the width
sheet = 1 / (mobility*cap*overdrive)


def network(total_width, r_of_row):
    """Return the source-edge potentials and the current at the drain."""
    ny, nx = len(r_of_row), 20
    dx, dy = length/nx, total_width/ny
    node = np.arange(ny*(nx+1)).reshape(ny, nx+1)
    cell = np.full(nx+1, dx)
    cell[[0, -1]] = dx/2
    a = np.concatenate([node[:, :-1].ravel(), node[:-1].ravel()])
    b = np.concatenate([node[:, 1:].ravel(), node[1:].ravel()])
    g = np.concatenate([np.full(ny*nx, dy/(sheet*dx)),
                        np.tile(cell/(sheet*dy), ny-1)])
    source, drain = node[:, 0], node[:, -1]
    g_source, g_drain = dy/r_of_row, np.full(ny, dy/r_drain)
    rows = np.concatenate([a, b, a, b, source, drain])
    cols = np.concatenate([a, b, b, a, source, drain])
    vals = np.concatenate([g, g, -g, -g, g_source, g_drain])
    rhs = np.zeros(node.size)
    rhs[drain] = g_drain*v_drain
    matrix = coo_matrix((vals, (rows, cols)), shape=(node.size,)*2).tocsc()
    v = spsolve(matrix, rhs)
    return v[source], np.sum(g_drain*(v_drain - v[drain]))


edge_full, I_full = network(width, np.full(200, r_source))
edge_half, I_half = network(width/2, np.full(100, r_source))
R_full, R_half = edge_full.mean()/I_full, edge_half.mean()/I_half
assert abs(R_half/R_full - 2) < 1e-7
assert abs(R_full*width/r_source - 1) < 1e-7

# Patchy contact: each half of the width has its own resistance
r_patch = np.array([10e3, 20e3])
edge, I_patch = network(width, np.repeat(r_patch, 100))
reading = edge[[50, 150]]*width/I_patch
j_patch = v_drain/(r_patch + sheet*length + r_drain)
assert np.allclose(reading, r_patch*j_patch/j_patch.mean(), rtol=0.01)
assert r_patch[0] < reading[0] < reading[1] < r_patch[1]

# Uncertainty by quadrature and by random sampling
err_v, err_i, err_w = 0.01, 0.02e-6, 0.001
relative = np.sqrt((err_v/drop)**2 + (err_i/current)**2 + (err_w/width)**2)
rng = np.random.default_rng(4)
n = 300000
sample = (rng.normal(drop, err_v, n)*rng.normal(width, err_w, n)
          / rng.normal(current, err_i, n))
assert abs(sample.std()/(relative*r_source) - 1) < 0.01

# Contact law I proportional to V^2 through the operating point
def contact_voltage(i):
    return brentq(lambda v: current*(v/drop)**2 - i, 0, 2*drop, xtol=1e-14)


di = current*1e-3
r_slope = width*(contact_voltage(current+di)
                 - contact_voltage(current-di))/(2*di)
assert abs(r_slope/r_source - 0.5) < 1e-4

# Sizes of other neglected effects
thermal = const.k*temperature/const.e
chemical_shift = -thermal*np.log(1 - drop/overdrive)
leak = 10e-9
k_oxide = 1.4                                # W/(m K), rough
contact_area = fwhm*1e-6*width*1e-2
heating = drop*current*oxide*1e-2/(k_oxide*contact_area)
oxide_field = overdrive/oxide/1e6
assert chemical_shift < 0.01*drop and heating < 0.1 and oxide_field < 5


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


def kohm_cm(step):
    return step/j_main/1e3


show("Source drop", drop, "V", 2)
show("Current", current*1e6, "uA", 2)
show("Channel width", width*10, "mm", 2)
show("Source resistance", R_source/1e3, "kohm", 1)
show("Width-normalised source resistance", r_source/1e3, "kohm cm", 2)
show("Same in SI", r_source/100, "ohm m", 1)
show("Network R_S, full width", R_full/1e3, "kohm", 2)
show("Network R_S, half width", R_half/1e3, "kohm", 2)
show("Channel length", L_um, "um", 1)
show("Oxide thickness", oxide*1e7, "nm", 0)
show("Oxide relative permittivity", eps_r, "(no unit)", 1)
show("Mobility", mobility, "cm2/Vs", 2)
show("Gate overdrive", overdrive, "V", 1)
show("Temperature", temperature, "K", 0)
show("Gate capacitance", cap*1e9, "nF/cm2", 2)
show("Assumed drain contact", r_drain/1e3, "kohm cm", 1)
show("Potential at channel end", v_channel_end, "V")
show("Drain voltage", v_drain, "V")
show("Current from device solution", j_main*width*1e6, "uA", 4)
show("Source share of drain voltage", 100*drop/v_drain, "%", 1)
show("Channel length of equal resistance", r_source/sheet*1e4, "um", 2)
show("Channel slope near source", field*1e3, "mV/um", 1)
show("Probe resolution (FWHM)", fwhm, "um", 2)
show("Film-metal offset", offset, "V", 2)
show("Step, parabolic extrapolation", step_parabola, "V", 4)
show("r_S, parabolic extrapolation", kohm_cm(step_parabola), "kohm cm")
show("Step, straight-line extrapolation", step_line, "V", 4)
show("r_S, straight-line extrapolation", kohm_cm(step_line), "kohm cm")
for r_true, r_found in recovered.items():
    print(f"Scan test: true {r_true/1e3:.1f}, found {r_found/1e3:.3f} kohm cm")
show("Faulty r_S, offset not subtracted", kohm_cm(step_raw), "kohm cm", 2)
show("Faulty r_S, read at the edge", kohm_cm(step_edge), "kohm cm", 2)
show("Faulty r_S, read 1 um inside", kohm_cm(step_inside), "kohm cm", 2)
show("Long-range signal fraction", 100*stray, "%", 1)
show("r_S with long-range coupling", kohm_cm(step_coupled), "kohm cm", 2)
show("r_S after drain-voltage scaling", kohm_cm(step_rescaled), "kohm cm", 2)
for r_i, read_i in zip(r_patch, reading):
    print(f"Patch: true {r_i/1e3:.1f}, line reads {read_i/1e3:.2f} kohm cm")
show("Error of drop", err_v*1e3, "mV", 1)
show("Error of current", err_i*1e6, "uA", 2)
show("Error of width", err_w*10, "mm", 2)
show("Relative error of r_S", 100*relative, "%", 2)
show("Error of r_S, quadrature", relative*r_source/1e3, "kohm cm", 2)
show("Error of r_S, sampling", sample.std()/1e3, "kohm cm", 2)
show("Differential r_S for I ~ V^2", r_slope/1e3, "kohm cm", 2)
show("Assumed gate leakage", leak*1e9, "nA", 1)
show("Leakage effect on r_S", r_source*leak/current/1e3, "kohm cm")
show("Electrochemical correction", chemical_shift*1e3, "mV", 2)
show("Contact heating estimate", heating*1e3, "mK", 2)
show("Oxide field", oxide_field, "MV/cm", 2)
print("PASS")
```

Printed output:

```
Source drop: 0.30 V
Current: 2.00 uA
Channel width: 1.00 mm
Source resistance: 150.0 kohm
Width-normalised source resistance: 15.00 kohm cm
Same in SI: 150.0 ohm m
Network R_S, full width: 150.00 kohm
Network R_S, half width: 300.00 kohm
Channel length: 20.0 um
Oxide thickness: 300 nm
Oxide relative permittivity: 3.9 (no unit)
Mobility: 0.10 cm2/Vs
Gate overdrive: 40.0 V
Temperature: 300 K
Gate capacitance: 11.51 nF/cm2
Assumed drain contact: 5.0 kohm cm
Potential at channel end: 1.185 V
Drain voltage: 1.285 V
Current from device solution: 2.0000 uA
Source share of drain voltage: 23.3 %
Channel length of equal resistance: 6.91 um
Channel slope near source: 43.8 mV/um
Probe resolution (FWHM): 0.20 um
Film-metal offset: 0.40 V
Step, parabolic extrapolation: 0.3000 V
r_S, parabolic extrapolation: 15.001 kohm cm
Step, straight-line extrapolation: 0.2981 V
r_S, straight-line extrapolation: 14.903 kohm cm
Scan test: true 5.0, found 5.001 kohm cm
Scan test: true 15.0, found 15.001 kohm cm
Scan test: true 40.0, found 40.000 kohm cm
Faulty r_S, offset not subtracted: 35.00 kohm cm
Faulty r_S, read at the edge: 7.57 kohm cm
Faulty r_S, read 1 um inside: 17.19 kohm cm
Long-range signal fraction: 5.0 %
r_S with long-range coupling: 14.33 kohm cm
r_S after drain-voltage scaling: 14.84 kohm cm
Patch: true 10.0, line reads 10.79 kohm cm
Patch: true 20.0, line reads 18.42 kohm cm
Error of drop: 10.0 mV
Error of current: 0.02 uA
Error of width: 0.01 mm
Relative error of r_S: 3.62 %
Error of r_S, quadrature: 0.54 kohm cm
Error of r_S, sampling: 0.54 kohm cm
Differential r_S for I ~ V^2: 7.50 kohm cm
Assumed gate leakage: 10.0 nA
Leakage effect on r_S: 0.075 kohm cm
Electrochemical correction: 0.19 mV
Contact heating estimate: 0.64 mK
Oxide field: 1.33 MV/cm
PASS
```
